\section*{Free-carrier loss and DC mobility when acoustic phonons limit scattering, part 1}

(Sections cited here and not found follow in the second part.)

\section{The situation}

A low density of free carriers in a semiconductor or insulator absorbs some of the light passing through and slightly lowers the refractive index of the material. One way to estimate the loss is to take a scattering time from the DC mobility and insert it in the Drude formula. This assumes that one time serves both purposes. If the scattering time depends on energy, a DC current averages the time itself, while a fast field averages its inverse.

For nondegenerate carriers with scattering time proportional to $E^{-1/2}$, the true high-frequency loss exceeds the estimate by the factor
\begin{equation}
\frac{32}{9\pi}=1.132 .
\end{equation}
This holds in a window: the field must oscillate many times between collisions, yet the photon energy must be small compared with the thermal energy. Both edges of the window are worked out below, since an implementation needs them as much as the factor.

The algebra uses atomic units ($\hbar=e=m_e=1$). The electron has charge $-1$, $\theta=k_BT$, $x=E/\theta$, and fields vary as $e^{-i\omega t}$. A positive $\mathrm{Re}\,\sigma$ means absorption.

\section{Scattering time and conductivity}

\subsection{Why the time falls as $E^{-1/2}$}

An acoustic phonon of wave number $q$ shifts the band energy in proportion to its strain. The squared displacement is proportional to $N_q/\omega_q$ and the squared strain to $q^2N_q/\omega_q$. With $\omega_q=v_sq$ and many phonons per mode, $N_q\simeq\theta/\omega_q$, the squared matrix element is proportional to $q^2\theta/(v_sq)^2$. It does not depend on $q$, so scattering is isotropic, provided the deformation potential does not depend on the direction of the phonon. If the phonon energy is neglected in the energy balance, the golden rule gives
\begin{equation}
\frac1{\tau(E)}=2\pi\sum_{\mathbf k'}|V|^2\delta(E_{k'}-E)\propto \sqrt E .
\end{equation}
The square root is the density of final states of a parabolic band, $E=k^2/2m$. We write
\begin{equation}
\tau=\tau_0x^{-1/2},\qquad r\equiv 1/\tau=x^{1/2}/\tau_0 .
\end{equation}

\subsection{Linear response}

Let the field $F$ point along $z$. The force is $-F$, and the occupation is $f_0+f_1$ with $f_0\propto e^{-E/\theta}$. Isotropic scattering returns carriers evenly over the energy shell. Since $f_1$ is proportional to $v_z$, its shell average vanishes and the collision term is $-f_1/\tau$. To first order in $F$,
\begin{equation}
-i\omega f_1-F\frac{\partial f_0}{\partial k_z}=-\frac{f_1}{\tau},\qquad
\frac{\partial f_0}{\partial k_z}=-\frac{v_zf_0}{\theta},
\end{equation}
and therefore
\begin{equation}
f_1=-\frac{Fv_zf_0}{\theta}\,\frac{\tau}{1-i\omega\tau}.
\end{equation}
The current density is $-\sum v_zf_1$ per unit volume. The angular average of $v_z^2$ is $2E/3m$, and the normalized thermal distribution of energies is $x^{1/2}e^{-x}/\Gamma(3/2)$. Hence
\begin{equation}
\sigma=\frac nm\,\frac{2}{3\Gamma(3/2)}\int_0^\infty x^{3/2}e^{-x}\frac{\tau}{1-i\omega\tau}\,dx .
\end{equation}
Because $\tfrac32\Gamma(\tfrac32)=\Gamma(\tfrac52)$, this is
\begin{equation}
\sigma=\frac nm\left\langle\frac{\tau}{1-i\omega\tau}\right\rangle,\quad
\langle A\rangle=\frac{1}{\Gamma(5/2)}\int_0^\infty A\,x^{3/2}e^{-x}dx .
\label{sigma}
\end{equation}
The extra power of $x$ relative to the thermal distribution comes from the squared velocity.

\section{The factor}

At $\omega=0$, $\sigma=n\mu$, so the mobility is $\mu=\langle\tau\rangle/m$. With $\Gamma(5/2)=3\sqrt\pi/4$,
\begin{equation}
\tau_m\equiv m\mu=\langle\tau\rangle=\tau_0\frac{\Gamma(2)}{\Gamma(5/2)}=\frac{4\tau_0}{3\sqrt\pi}.
\end{equation}
For a fast field, the real part of Eq.~(\ref{sigma}) is
\begin{equation}
\mathrm{Re}\,\sigma=\frac nm\left\langle\frac{r}{\omega^2+r^2}\right\rangle\to\frac{n\langle r\rangle}{m\omega^2},\quad
\langle r\rangle=\frac{\Gamma(3)}{\tau_0\Gamma(5/2)}=\frac{8}{3\sqrt\pi\,\tau_0}.
\end{equation}
The estimate from the DC mobility is
\begin{equation}
\mathrm{Re}\,\sigma_D=\frac nm\frac{\tau_m}{1+\omega^2\tau_m^2}\to\frac{n}{m\omega^2\tau_m}.
\end{equation}
The ratio $R=\mathrm{Re}\,\sigma/\mathrm{Re}\,\sigma_D$ therefore tends to
\begin{equation}
R_\infty=\langle\tau\rangle\langle1/\tau\rangle=\frac{4}{3\sqrt\pi}\,\frac{8}{3\sqrt\pi}=\frac{32}{9\pi}.
\end{equation}
A numerical solution of the Boltzmann equation, with the scattering between directions kept as an explicit matrix, gives $\langle\tau\rangle/\tau_0=0.75225$ and $\tau_0\langle1/\tau\rangle=1.50450$. Their product is 1.13177, in agreement with the formula.

For fast fields, the direction of the error is general within this model. The Cauchy--Schwarz inequality gives
\begin{equation}
1=\langle\tau^{1/2}\tau^{-1/2}\rangle^2\le\langle\tau\rangle\langle1/\tau\rangle ,
\end{equation}
with equality when $\tau$ is the same at all energies. For a power law $\tau\propto x^p$ with $|p|<5/2$, the same integrals give
\begin{equation}
R_\infty=\frac{\Gamma(5/2+p)\,\Gamma(5/2-p)}{\Gamma(5/2)^2}.
\end{equation}
This is even in $p$: a time rising as $E^{1/2}$ would give the same factor as one falling as $E^{-1/2}$.

\section{The low-frequency edge}

\subsection{Approach from above}

For $\omega\tau_0\gg1$, we expand one order further:
\begin{align}
\left\langle\frac{r}{\omega^2+r^2}\right\rangle&=\frac{\langle r\rangle}{\omega^2}\left[1-\frac{\langle r^3\rangle}{\langle r\rangle\omega^2}+\dots\right],\\
\frac{\tau_m}{1+\omega^2\tau_m^2}&=\frac{1}{\omega^2\tau_m}\left[1-\frac{1}{\omega^2\tau_m^2}+\dots\right].
\end{align}
Here $\langle r^3\rangle/\langle r\rangle=\Gamma(4)/[\Gamma(3)\tau_0^2]=3/\tau_0^2$, and $\tau_m^2/\tau_0^2=16/9\pi$. Dividing the two lines gives
\begin{equation}
R=\frac{32}{9\pi}\left[1-\frac{16/(3\pi)-1}{(\omega\tau_m)^2}+\dots\right].
\label{edge}
\end{equation}
The coefficient is 0.6977. The Boltzmann solution at $\omega\tau_m=30$ gives 0.6953, the small difference being of the size expected from the next order.

\subsection{Slow fields}

At low frequency the true $\mathrm{Re}\,\sigma$ lies below the estimate from the DC mobility. Expanding in $\omega$,
\begin{equation}
\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle\simeq\langle\tau\rangle-\omega^2\langle\tau^3\rangle,\qquad
\frac{\langle\tau^3\rangle}{\langle\tau\rangle}=\frac{\Gamma(1)}{\Gamma(2)}\tau_0^2=\tau_0^2 .
\end{equation}
Multiplication by $(1+\omega^2\tau_m^2)/\tau_m$ gives, to this order,
\begin{equation}
R\simeq1-\omega^2(\tau_0^2-\tau_m^2)=1-\left(\frac{9\pi}{16}-1\right)(\omega\tau_m)^2 .
\end{equation}
The DC estimate of $\mathrm{Re}\,\sigma$ is thus slightly too large for slow fields and too small for fast ones. Slow carriers have the longest times and are the first to lag behind the field. A constant correction factor must not be applied across the whole spectrum; Eq.~(\ref{sigma}) should be integrated when $\omega\tau_m$ is near one.

\section{Index change and absorption coefficient}

The imaginary part of Eq.~(\ref{sigma}) is
\begin{equation}
\mathrm{Im}\,\sigma=\frac{n}{m\omega}\left\langle\frac{1}{1+r^2/\omega^2}\right\rangle
=\frac{n}{m\omega}\left[1-\frac{\langle r^2\rangle}{\omega^2}+\dots\right],
\end{equation}
with $\langle r^2\rangle=\Gamma(7/2)/[\Gamma(5/2)\tau_0^2]=5/(2\tau_0^2)$. The Boltzmann solution at $\omega\tau_0=30$ gives 2.490 for this coefficient. The leading term contains no scattering time: it is the inertia of free carriers. The factor $32/9\pi$ belongs to the loss and must not multiply the leading index change.

Let $n_r$ be the index without carriers. The complex index is
\begin{equation}
\mathcal N=\sqrt{n_r^2+\frac{4\pi i\sigma}{\omega}}\simeq n_r+\frac{2\pi i\sigma}{n_r\omega}
\end{equation}
when the carrier term is small. The intensity decays at the rate $\alpha=2\omega\,\mathrm{Im}\,\mathcal N/c$, so
\begin{equation}
\alpha=\frac{4\pi\,\mathrm{Re}\,\sigma}{cn_r},\qquad
\Delta n_r=-\frac{2\pi\,\mathrm{Im}\,\sigma}{n_r\omega}\simeq-\frac{2\pi n}{n_rm\omega^2}.
\end{equation}

\section{The high-frequency edge: photon energy}

The Boltzmann equation treats the field as a classical force. When $\omega$ is comparable with $\theta$, absorbing a photon changes the carrier's energy, and with it the density of final states.

\subsection{Photon-assisted scattering}

For a field $F_0\cos\omega t$, the part of the coupling that absorbs a photon has magnitude $F_0k_z/(2m\omega)$ and conserves $\mathbf k$. A scattering event $\mathbf k\to\mathbf k'$ with $E'=E+\omega$ can follow or precede the absorption. The energy denominators are $\omega$ and $E-E'=-\omega$, so the two amplitudes subtract:
\begin{equation}
|M|=\frac{|V|}{\omega}\,\frac{F_0|k_z-k_z'|}{2m\omega}=|V|\,\frac{a|k_z'-k_z|}{2},\qquad a=\frac{F_0}{m\omega^2}.
\end{equation}
Here $a$ is the amplitude of the free oscillation, and lowest order requires $a|k_z'-k_z|\ll1$. For isotropic scattering the cross term averages to zero:
\begin{equation}
\overline{(k_z'-k_z)^2}=\frac{k^2+k'^2}{3}=\frac{2m(2E+\omega)}{3}.
\end{equation}
The absorption rate of a carrier is then $a^2m(2E+\omega)/[6\tau(E+\omega)]$.

Stimulated emission is the reverse process, starting from a population smaller by $e^{-z}$, where $z=\omega/\theta$. Multiplying the net rate by $\omega$ and equating the power to $\tfrac12\mathrm{Re}\,\sigma\,F_0^2$ gives
\begin{equation}
\mathrm{Re}\,\sigma=\frac{n}{m\omega^2\tau_0}\,\frac{1-e^{-z}}{3z}\,\frac{2}{\sqrt\pi}\,J(z),
\end{equation}
\begin{equation}
J(z)=\int_0^\infty\sqrt{x(x+z)}\,(2x+z)e^{-x}dx .
\end{equation}

\subsection{Closed form}

Substitute $x+z/2=b\cosh t$ with $b=z/2$. Then $\sqrt{x(x+z)}=b\sinh t$, $2x+z=2b\cosh t$ and $dx=b\sinh t\,dt$, so
\begin{equation}
J=2b^3e^{b}\int_0^\infty\sinh^2t\,\cosh t\,e^{-b\cosh t}dt .
\end{equation}
Since $\int_0^\infty\sinh^2t\,e^{-b\cosh t}dt=K_1(b)/b$, and $-d[K_1(b)/b]/db=K_2(b)/b$, we have $J=2b^2e^bK_2(b)$. Using $(1-e^{-z})e^{b}=2\sinh b$ and dividing by the classical loss gives
\begin{equation}
Q(z)=\frac z4\sinh\frac z2\,K_2\!\left(\frac z2\right).
\end{equation}
Tests at $z=0.5$, 5 and 30 compared this expression with the golden-rule integral, with explicit sums over directions, and found agreement within one part in $10^6$.

For small $z$, $K_2(b)\simeq2/b^2-1/2$ and $\sinh b\simeq b+b^3/6$, so $Q\simeq1-z^2/48$. For large $z$, $\sinh b\simeq e^b/2$ and $K_2(b)\simeq\sqrt{\pi/2b}\,e^{-b}$, so $Q\simeq\sqrt{\pi z}/8$. The growth has two sources: the squared momentum transfer rises as $z$ and cancels the factor $1/z$, and the density of final states supplies the remaining $\sqrt z$. In between, $Q$ is 0.984 at $z=1$, passes through a minimum of 0.918 near $z=4.7$, and exceeds one only above $z\approx11$. In code, the product is best formed as $\tfrac12(1-e^{-z})[e^{z/2}K_2(z/2)]$, with the scaled Bessel function in brackets, which avoids overflow.

\section{Worked example: electrons in diamond}

Diamond has a stiff lattice. Its optical and intervalley phonons are sparse at room temperature, which favours acoustic scattering, and its high mobility opens the frequency window. Rough typical inputs at 300 K are a mobility of 2000 cm$^2$/Vs, longitudinal and transverse masses of 1.6 and 0.28, and an index of 2.4. We choose an electron density of $10^{15}$ cm$^{-3}$ and a photon energy of 0.012 eV.

The current averages the inverse masses over the equivalent valleys:
\begin{equation}
m=\frac{3}{1/1.6+2/0.28}=0.386 .
\end{equation}
With this mass, the mobility gives $\tau_m=439$ fs and $\tau_0=439/0.752=584$ fs. The corresponding energy $\hbar/\tau_m$ is 0.00150 eV, so
\begin{equation}
\omega\tau_m=\frac{0.012}{0.00150}=8.0,\qquad z=\frac{0.012}{0.02585}=0.464 .
\end{equation}
The integral (\ref{sigma}) with the linearized formula for $\alpha$ gives a loss of 0.865 cm$^{-1}$ (3.76 dB/cm); the full square root raises this and the next value by 0.2\%. The DC estimate is 0.773 cm$^{-1}$ (3.36 dB/cm). Their ratio is 1.120, close to the value from Eq.~(\ref{edge}), $1.132\,(1-0.698/64)=1.12$. The photon-energy correction, not included in these losses, is $Q=0.996$. The window is narrow even here: for photon energies up to 0.06 eV the product $RQ$ peaks at 1.117 near 0.016 eV, so the limit 1.132 is approached but not reached.

The index change is $-0.00506$, against $-0.00517$ from the collisionless formula. The 2\% difference relative to the latter is mainly the term $5/(2\omega^2\tau_0^2)$, with $\omega\tau_0=8.0/0.752=10.6$. Read in reverse, a mobility inferred from this loss with a single-time Drude formula would be about 11\% below the DC mobility.

For nondegenerate carriers scattered elastically by acoustic phonons, the fast-field loss exceeds the estimate from the DC mobility by a factor that tends to $32/9\pi=1.132$, with corrections worked out at both edges of the frequency window and a ratio of 1.120 in the diamond example. What remains is to see how other scattering, phonon energy, band shape and temperature change this factor, and how to use the result.

Numbers in the example were calculated in double precision.
